# Debye length in an n-type semiconductor and its simulation mesh: test program

```python
"""
Result under test: L = sqrt(eps_r*eps_0*k_B*T/(q^2*n)) is the decay length
of a small static planar potential in an n-type semiconductor.
n: free-electron density; eps_r: relative permittivity; T: temperature;
q: elementary charge; V_T = k_B*T/q; u = potential/V_T.
For n = 1e17 cm^-3, eps_r = 9 and T = 300 K, L should be about 11 nm.
The nonlinear Poisson equation is solved without using the formula for L.
Material parameters are rough typical values for n-type GaN.
"""
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0, hbar, h as planck, m_e
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

n_cm3, eps_r, T = 1e17, 9.0, 300.0
n = n_cm3 * 1e6
mass_ratio, hole_mass_ratio = 0.2, 1.0
gap_eV, donor_eV, breakdown_MVcm = 3.4, 0.020, 3.0
nm = 1e-9


def debye(density, permittivity, temperature):
    return np.sqrt(permittivity * epsilon_0 * kB * temperature
                   / (q**2 * density))


def solve_potential(surface_u, h, nodes, density=n, permittivity=eps_r,
                    temperature=T, mobile_positive=0):
    """Newton solution of Poisson's equation in volts on a uniform mesh."""
    vt = kB * temperature / q
    stiffness = permittivity * epsilon_0 / h**2
    phi = np.zeros(nodes)
    phi[0] = surface_u * vt
    for _ in range(20):
        u = phi[1:-1] / vt
        charge = q * density * (-np.expm1(u)
                                + mobile_positive * np.expm1(-u))
        slope = -q * density / vt * (np.exp(u)
                                     + mobile_positive * np.exp(-u))
        residual = stiffness * (phi[2:] - 2 * phi[1:-1] + phi[:-2]) + charge
        bands = np.full((3, nodes - 2), stiffness)
        bands[1] = -2 * stiffness + slope
        step = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += step
    assert np.max(np.abs(step)) < 1e-9 * vt
    return phi


def measured_decay(**changes):
    h = 0.1 * nm
    phi = solve_potential(0.01, h, 3001, **changes)
    return 200 * h / np.log(phi[400] / phi[600])


# Main result and its scaling, measured from the potential tail
L = debye(n, eps_r, T)
L_solver = measured_decay()
assert abs(L_solver / L - 1) < 2e-4
assert 10.5 * nm < L < 11.5 * nm
L_dense = measured_decay(density=4 * n)
L_hot = measured_decay(temperature=450.0)
L_eps10 = measured_decay(permittivity=10.0)
L_two = measured_decay(mobile_positive=1)
assert abs(L_dense / debye(4 * n, eps_r, T) - 1) < 2e-4
assert abs(L_hot / debye(n, eps_r, 450.0) - 1) < 2e-4
assert abs(L_eps10 / debye(n, 10.0, T) - 1) < 2e-4
assert abs(L_two / (L / np.sqrt(2)) - 1) < 2e-4

# Finite disturbances: mesh solution against the first integral
finite_lengths = {}
for u0 in (-1.0, 1.0):
    phi = solve_potential(u0, 0.1 * nm, 3001)
    fall = -np.log(np.abs(phi[:1000] / phi[0]))
    distance = np.interp(1.0, fall, np.arange(1000) * 0.1 * nm)
    integral = quad(lambda a: 1 / np.sqrt(
        2 * (np.expm1(np.sign(u0) * a) - np.sign(u0) * a)),
        np.exp(-1), 1)[0]
    assert abs(distance / (L * integral) - 1) < 1e-3
    finite_lengths[u0] = distance

# Coarse meshes: decay between neighbouring nodes
mesh_results = []
for ratio in (0.5, 1.0, 2.0, 5.0):
    h = ratio * L
    phi = solve_potential(0.001, h, 60)
    coarse = h / np.log(phi[1] / phi[2])
    predicted = h / (2 * np.arcsinh(h / (2 * L)))
    assert abs(coarse / predicted - 1) < 1e-3
    mesh_results.append((ratio, h, coarse))

# Degeneracy from the Fermi integral
mass = mass_ratio * m_e
Nc = 2 * (2 * np.pi * mass * kB * T / planck**2)**1.5
Nv = Nc * (hole_mass_ratio / mass_ratio)**1.5


def fermi_density(eta):
    return Nc * 4 / np.sqrt(np.pi) * quad(
        lambda y: y**2 / (1 + np.exp(y**2 - eta)), 0, 8,
        epsabs=1e-12, epsrel=1e-11)[0]


eta = brentq(lambda x: fermi_density(x) / n - 1, -8, 2)
d_eta = 1e-3
dn_deta = (fermi_density(eta + d_eta) - fermi_density(eta - d_eta)) / (2*d_eta)
degenerate_factor = np.sqrt(n / dn_deta)
assert abs(degenerate_factor - (1 + n / Nc / (2 * 2**1.5))) < 5e-4

# Static response of donor occupation, at the same free-electron density,
# for the rough donor depth above and no compensating acceptors
eta_b = np.log(n / Nc)
donor_boost = 2 * np.exp(donor_eV * q / (kB * T))
N_donor = n * (1 + donor_boost * np.exp(eta_b))
ionized = n / N_donor


def net_number(x):
    return N_donor / (1 + donor_boost * np.exp(x)) - Nc * np.exp(x)


response = -(net_number(eta_b + 1e-4) - net_number(eta_b - 1e-4)) / 2e-4
donor_factor = np.sqrt(n / response)
assert abs(donor_factor - 1 / np.sqrt(2 - ionized)) < 1e-5

# Quantum static response of a Maxwellian gas at an imaginary wavenumber
wave_ratio = hbar / (L * np.sqrt(mass * kB * T))


def gaussian_mean(function):
    return quad(lambda v: np.exp(-v*v/2) / np.sqrt(2*np.pi) * function(v),
                -10, 10, epsabs=1e-11)[0]


def quantum_response(K):
    return np.exp(K*K/8) * gaussian_mean(lambda v: np.sinc(v*K/(2*np.pi)))


inverse_factor = brentq(lambda s: s*s - quantum_response(s*wave_ratio), 0.8, 1.3)
quantum_factor = 1 / inverse_factor
assert abs(quantum_factor - (1 - wave_ratio**2 / 24)) < 2e-4

# Electron depletion beside a hard barrier
barrier_length = hbar / np.sqrt(2 * mass * kB * T)
wavenumber = np.sqrt(mass * kB * T) / hbar
barrier_density = gaussian_mean(
    lambda v: 2 * np.sin(v * wavenumber * barrier_length)**2)
assert abs(barrier_density - (1 - np.exp(-1))) < 1e-7

# Holes, fields and discreteness
VT = kB * T / q
hole_ratio = Nc * Nv * np.exp(-gap_eV / VT) / n**2
thermal_field = VT / L / 1e8
sphere_count = 4 * np.pi / 3 * n * L**3
coupling = q**2 / (4 * np.pi * eps_r * epsilon_0 * L) / (kB * T)
assert hole_ratio < 1e-20
assert thermal_field < 0.05 * breakdown_MVcm
assert abs(coupling * 3 * sphere_count - 1) < 1e-10
assert sphere_count < 1

print(f"Electron density: {n_cm3:.1e} cm^-3 = {n:.1e} m^-3")
print(f"Relative permittivity: {eps_r:.1f}; temperature: {T:.0f} K")
print(f"Elementary charge: {q:.5e} C")
print(f"Boltzmann constant: {kB:.5e} J/K")
print(f"Vacuum permittivity: {epsilon_0:.5e} F/m")
print(f"Thermal voltage: {VT*1e3:.3f} mV")
print(f"Permittivity: {eps_r*epsilon_0:.4e} F/m")
print(f"Mobile charge density magnitude: {q*n:.4e} C/m^3")
print(f"Debye length squared: {L**2:.4e} m^2")
print(f"Debye length, formula: {L/nm:.3f} nm")
print(f"Debye length, Poisson solver: {L_solver/nm:.3f} nm")
print(f"Length if cm^-3 is mistaken for m^-3: "
      f"{debye(n_cm3, eps_r, T)*1e6:.2f} um")
print(f"Length with two equal mobile carriers: {L_two/nm:.2f} nm")
print(f"Length at four times the density: {L_dense/nm:.2f} nm")
print(f"Length at 450 K, same electron density: {L_hot/nm:.2f} nm")
print(f"Length at relative permittivity 10: {L_eps10/nm:.2f} nm")
for u0, distance in finite_lengths.items():
    print(f"1/e distance for surface potential {u0:+.0f} V_T: "
          f"{distance/nm:.2f} nm")
for ratio, h, coarse in mesh_results:
    print(f"Mesh h/L = {ratio:.1f}, h = {h/nm:.2f} nm: decay length "
          f"{coarse/nm:.2f} nm, error {100*(coarse/L-1):.1f} %")
print(f"Rough electron mass: {mass_ratio:.1f} m_e; "
      f"hole mass: {hole_mass_ratio:.1f} m_e")
print(f"Rough gap: {gap_eV:.1f} eV; donor depth: {donor_eV*1e3:.0f} meV")
print(f"Conduction-band effective density: {Nc/1e6:.3e} cm^-3")
print(f"Density ratio n/Nc: {n/Nc:.4f}")
print(f"Degeneracy change in L: {100*(degenerate_factor-1):+.2f} %")
print(f"Ionized donor fraction: {ionized:.3f}")
print(f"Donor density for this n: {N_donor/1e6:.3e} cm^-3")
print(f"Static donor-response change in L: {100*(donor_factor-1):+.1f} %")
print(f"Quantum bulk-response change in L: {100*(quantum_factor-1):+.2f} %")
print(f"Hard-barrier depletion length: {barrier_length/nm:.2f} nm")
print(f"Hard-barrier length divided by L: {barrier_length/L:.3f}")
print(f"Hole-to-electron density ratio: {hole_ratio:.1e}")
print(f"Thermal field V_T/L: {thermal_field:.4f} MV/cm")
print(f"Rough breakdown field: {breakdown_MVcm:.1f} MV/cm")
print(f"Mean electrons in a Debye sphere: {sphere_count:.3f}")
print(f"Coulomb energy at distance L / thermal energy: {coupling:.3f}")
print("verified")
```

Running it gives:

```
Electron density: 1.0e+17 cm^-3 = 1.0e+23 m^-3
Relative permittivity: 9.0; temperature: 300 K
Elementary charge: 1.60218e-19 C
Boltzmann constant: 1.38065e-23 J/K
Vacuum permittivity: 8.85419e-12 F/m
Thermal voltage: 25.852 mV
Permittivity: 7.9688e-11 F/m
Mobile charge density magnitude: 1.6022e+04 C/m^3
Debye length squared: 1.2858e-16 m^2
Debye length, formula: 11.339 nm
Debye length, Poisson solver: 11.339 nm
Length if cm^-3 is mistaken for m^-3: 11.34 um
Length with two equal mobile carriers: 8.02 nm
Length at four times the density: 5.67 nm
Length at 450 K, same electron density: 13.89 nm
Length at relative permittivity 10: 11.95 nm
1/e distance for surface potential -1 V_T: 12.53 nm
1/e distance for surface potential +1 V_T: 10.15 nm
Mesh h/L = 0.5, h = 5.67 nm: decay length 11.45 nm, error 1.0 %
Mesh h/L = 1.0, h = 11.34 nm: decay length 11.78 nm, error 3.9 %
Mesh h/L = 2.0, h = 22.68 nm: decay length 12.87 nm, error 13.5 %
Mesh h/L = 5.0, h = 56.70 nm: decay length 17.21 nm, error 51.8 %
Rough electron mass: 0.2 m_e; hole mass: 1.0 m_e
Rough gap: 3.4 eV; donor depth: 20 meV
Conduction-band effective density: 2.244e+18 cm^-3
Density ratio n/Nc: 0.0446
Degeneracy change in L: +0.78 %
Ionized donor fraction: 0.838
Donor density for this n: 1.193e+17 cm^-3
Static donor-response change in L: -7.2 %
Quantum bulk-response change in L: -0.48 %
Hard-barrier depletion length: 2.71 nm
Hard-barrier length divided by L: 0.239
Hole-to-electron density ratio: 4.3e-54
Thermal field V_T/L: 0.0228 MV/cm
Rough breakdown field: 3.0 MV/cm
Mean electrons in a Debye sphere: 0.611
Coulomb energy at distance L / thermal energy: 0.546
verified
```
